# Critical Ionization Multiplier of a Plasma Slab by Inverse Power Iteration: test program

```python
"""Critical ionization multiplier of a plasma slab with varying electron temperature.

Result under test: the smallest lam for which
    flux = -mu*(T*n' + (1-g)*n*T'),  flux' = lam*nu(x)*n,  n = 0 at both walls
has a solution is found by inverse power iteration on the self-adjoint problem
    -(mu*T**g*u')' = lam*nu*T**(g-1)*u,   u = n*T**(1-g).
n: plasma density; T = Te + Ti in eV (numerically volts); mu: ion mobility;
nu: ionization frequency; g: electron mobility varies as Te**(-g).
Lengths are in cm, times in s, mobilities in cm2/(V s).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import cholesky_banded, cho_solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

# Rough, rounded argon-like inputs
GAP = 4.0
PRESSURE_TORR = 0.5
GAS_K = 300.0
TE_BASE, TE_EXTRA, TE_DECAY = 1.2, 0.5, 1.0
MOBILITY_TIMES_N = 4.0e19       # 1/(cm V s)
SIGMA_ION = 2.0e-16             # cm2, sigma = SIGMA_ION*(energy/E_ION - 1)
E_ION = 15.76                   # eV
E_META = 4.2                    # eV, ionization from the metastable level
G_MAIN = 1.5                    # momentum cross-section proportional to energy
CELLS = 400
ION_T = const.k * GAS_K / const.e
GAS_N = PRESSURE_TORR * const.torr / (const.k * GAS_K) * 1e-6
MU = MOBILITY_TIMES_N / GAS_N
ION_MASS = 39.95 * const.atomic_mass


def te(x):
    return TE_BASE + TE_EXTRA * np.exp(-x / TE_DECAY)


def te_slope(x):
    return -TE_EXTRA / TE_DECAY * np.exp(-x / TE_DECAY)


def rate_coefficient(t):
    """Maxwellian ionization coefficient in cm3/s."""
    mean_speed = 100 * np.sqrt(8 * const.e * t / (np.pi * const.m_e))
    return SIGMA_ION * mean_speed * (1 + 2 * t / E_ION) * np.exp(-E_ION / t)


def bohm_speed(t):
    return 100 * np.sqrt(const.e * t / ION_MASS)


def assemble(source_te, transport_te, g, cells=CELLS, bohm=False,
             gas_n=GAS_N, mobility=None):
    """Finite-volume matrices; bohm=False imposes zero density at the walls."""
    if mobility is None:
        mobility = MOBILITY_TIMES_N / gas_n
    x = np.linspace(0, GAP, cells + 1)
    h = GAP / cells
    faces = (x[1:] + x[:-1]) / 2
    conduct = mobility * (transport_te(faces) + ION_T)**g / h
    diag = np.zeros(cells + 1)
    diag[:-1] += conduct
    diag[1:] += conduct
    volume = np.full(cells + 1, h)
    volume[[0, -1]] = h / 2
    to_density = (transport_te(x) + ION_T)**(g - 1)
    weight = volume * to_density
    source = weight * gas_n * rate_coefficient(source_te(x))
    off = -conduct
    if bohm:
        ends = [0, -1]
        diag[ends] += bohm_speed(transport_te(x[ends])) * to_density[ends]
    else:
        inner = slice(1, -1)
        x, diag, off = x[inner], diag[inner], off[inner]
        weight, source = weight[inner], source[inner]
        to_density = to_density[inner]
    return x, diag, off, source, weight, to_density


def inverse_power(diag, off, source, tolerance=1e-9):
    band = np.zeros((2, len(diag)))
    band[0] = diag
    band[1, :-1] = off
    factor = cholesky_banded(band, lower=True)
    u = np.linspace(1, 2, len(diag))
    history = []
    for _ in range(300):
        new = cho_solve_banded((factor, True), source * u)
        ratio = u / new
        rayleigh = new @ (source * u) / (new @ (source * new))
        history.append((rayleigh, ratio.min(), ratio.max()))
        u = new / new.max()
        if ratio.max() / ratio.min() - 1 < tolerance:
            return rayleigh, u, np.array(history)
    raise RuntimeError("inverse iteration did not converge")


def solve(source_te, transport_te, g, **options):
    x, diag, off, source, _, to_density = assemble(
        source_te, transport_te, g, **options)
    lam, u, _ = inverse_power(diag, off, source)
    n = u * to_density
    return lam, x, n / n.max()


def peak_position(x, n):
    i = int(np.argmax(n))
    left, mid, right = n[i - 1:i + 2]
    return x[i] + (x[1] - x[0]) * 0.5 * (left - right) / (left - 2 * mid + right)


def shoot(lam, g, scale=1.0, dense=False):
    """Integrate density and flux/mobility from the hot wall."""
    def rhs(x, y):
        t_e = scale * te(x)
        slope = scale * te_slope(x)
        return [-(y[1] + (1 - g) * y[0] * slope) / (t_e + ION_T),
                lam * GAS_N * rate_coefficient(t_e) / MU * y[0]]
    return solve_ivp(rhs, (0, GAP), [0.0, -1.0], method="DOP853",
                     rtol=1e-10, atol=1e-12, dense_output=dense)


# Electron field from the kinetic zero-flux condition, cross-section ~ energy**s
def trial_n(x):
    return 1 + 0.3 * np.sin(x)


for s in (-0.5, 0.0, 1.0):
    def moment(x):
        t = te(x)
        return quad(lambda e: e**(1 - s) * trial_n(x) * t**-1.5
                    * np.exp(-e / t), 0, 80, epsabs=1e-13, epsrel=1e-11,
                    limit=200)[0]
    x0, dx = 0.7, 1e-3
    gradient = (moment(x0 + dx) - moment(x0 - dx)) / (2 * dx)
    field_kinetic = -gradient * te(x0) / moment(x0)
    g_s = s + 0.5
    field_formula = -(te(x0) * 0.3 * np.cos(x0) / trial_n(x0)
                      + (1 - g_s) * te_slope(x0))
    assert abs(field_kinetic - field_formula) < 1e-5


# Ionization coefficient from its defining integral
def maxwell_rate(sigma, threshold, t):
    def integrand(y):
        e = threshold + y
        speed = 100 * np.sqrt(2 * const.e * e / const.m_e)
        return (sigma(e) * 1e16 * speed * 2 / np.sqrt(np.pi)
                * np.sqrt(e) * t**-1.5 * np.exp(-y / t))
    return 1e-16 * np.exp(-threshold / t) * quad(integrand, 0, 50 * t,
                                                epsrel=1e-10, limit=200)[0]


for t in (1.2, 1.7, 3.0):
    direct = maxwell_rate(lambda e: SIGMA_ION * (e / E_ION - 1), E_ION, t)
    assert abs(direct / rate_coefficient(t) - 1) < 1e-7

# Uniform slab: grid formula, continuum formula, sine profile, Bohm walls
T_FLAT = 1.4


def flat(x):
    return T_FLAT + 0 * x


d_flat = MU * (T_FLAT + ION_T)
nu_flat = GAS_N * rate_coefficient(T_FLAT)
slab_exact = d_flat * np.pi**2 / (nu_flat * GAP**2)
slab_num, x_flat, n_flat = solve(flat, flat, G_MAIN)
h = GAP / CELLS
slab_grid = 4 * d_flat * np.sin(np.pi * h / (2 * GAP))**2 / (nu_flat * h**2)
assert abs(slab_num / slab_grid - 1) < 1e-9
assert abs(slab_num / slab_exact - 1) < 1e-5
slab_profile_error = np.max(np.abs(n_flat - np.sin(np.pi * x_flat / GAP)))
assert slab_profile_error < 1e-7
ub_flat = bohm_speed(T_FLAT)
k_bohm = brentq(lambda k: d_flat * k * np.sin(k * GAP / 2)
                - ub_flat * np.cos(k * GAP / 2), 1e-6, np.pi / GAP)
slab_bohm = solve(flat, flat, G_MAIN, bohm=True)[0]
assert abs(slab_bohm / (d_flat * k_bohm**2 / nu_flat) - 1) < 1e-4

# Main problem and the properties of the iteration
x, diag, off, source, weight, to_density = assemble(te, te, G_MAIN)
lam, u, history = inverse_power(diag, off, source)
n = u * to_density
n /= n.max()
assert np.all(n > 0)
two_lowest = eigh_tridiagonal(diag / source,
                              off / np.sqrt(source[1:] * source[:-1]),
                              eigvals_only=True, select="i",
                              select_range=(0, 1))
assert abs(lam / two_lowest[0] - 1) < 1e-7
mode_ratio = two_lowest[0] / two_lowest[1]
assert np.all(history[:, 1] <= lam * (1 + 1e-9))
assert np.all(history[:, 2] >= lam * (1 - 1e-9))
width = history[:, 2] / history[:, 1] - 1
j = int(np.argmax(width < 1e-5))
vector_factor = width[j + 1] / width[j]
assert abs(vector_factor / mode_ratio - 1) < 0.02
value_error = np.abs(history[:, 0] / lam - 1)
j = int(np.argmax(width < 1e-3))
value_factor = value_error[j + 1] / value_error[j]
assert abs(value_factor / mode_ratio**2 - 1) < 0.03

# Grid convergence
grid_lam = {c: solve(te, te, G_MAIN, cells=c)[0] for c in (100, 200, 400, 800)}
difference_ratio = ((grid_lam[100] - grid_lam[200])
                    / (grid_lam[200] - grid_lam[400]))
assert abs(difference_ratio - 4) < 0.1
lam_best = (4 * grid_lam[800] - grid_lam[400]) / 3

# Shooting in the original variables for three electron mobility laws
g_results = {}
for g in (0.0, 1.0, 1.5):
    coarse, xg, ng = solve(te, te, g)
    fine = solve(te, te, g, cells=2 * CELLS)[0]
    extrapolated = (4 * fine - coarse) / 3
    shot = brentq(lambda q: shoot(q, g).y[0, -1],
                  0.9 * coarse, 1.1 * coarse, xtol=1e-11)
    assert abs(shot / extrapolated - 1) < 1e-6
    path = shoot(shot, g, dense=True)
    n_shot = path.sol(xg)[0]
    assert np.all(n_shot > 0)
    profile_gap = np.max(np.abs(ng - n_shot / n_shot.max()))
    assert profile_gap < 1e-4
    g_results[g] = (extrapolated, peak_position(xg, ng))
lam_shot, profile_mismatch = shot, profile_gap
hot_flux = (diag[0] + off[0]) * u[0]
cold_flux = (diag[-1] + off[-1]) * u[-1]
hot_fraction = hot_flux / (hot_flux + cold_flux)
assert abs(hot_fraction - 1 / (1 + path.y[1, -1])) < 1e-4


# Growth in time at fixed temperature
def growth_rate(multiplier):
    m = len(diag)
    return eigh_tridiagonal((multiplier * source - diag) / weight,
                            -off / np.sqrt(weight[1:] * weight[:-1]),
                            eigvals_only=True, select="i",
                            select_range=(m - 1, m - 1))[0]


assert growth_rate(0.99 * lam) < 0 < growth_rate(1.01 * lam)
growth = growth_rate(1.0)
nu_effective = np.sum(source * u) / np.sum(weight * u)


# Temperature scale that makes the discharge self-sustaining
def lam_scaled(scale):
    def scaled(y):
        return scale * te(y)
    return solve(scaled, scaled, G_MAIN)[0]


scale_critical = brentq(lambda q: np.log(lam_scaled(q)), 0.7, 1.5, xtol=1e-9)
scale_half_rate = brentq(lambda q: np.log(2 * lam_scaled(q)), 0.7, 1.5,
                         xtol=1e-9)
check = shoot(1.0, G_MAIN, scale=scale_critical)
assert abs(check.y[0, -1]) < 1e-3 * check.y[0].max()

# Uniform model at the gap-averaged temperature, and what moves the peak
te_mean = quad(te, 0, GAP)[0] / GAP


def mean_profile(y):
    return te_mean + 0 * y


lam_mean = (MU * (te_mean + ION_T) * np.pi**2
            / (GAS_N * rate_coefficient(te_mean) * GAP**2))
peak = peak_position(x, n)
peak_source_only = peak_position(*solve(te, mean_profile, G_MAIN)[1:])
peak_transport_only = peak_position(*solve(mean_profile, te, G_MAIN)[1:])

# Neglected effects
lam_bohm = solve(te, te, G_MAIN, bohm=True)[0]
FIELD_SCALE_TD = 100.0
mobility = np.full(CELLS, MU)
previous = 0.0
for _ in range(80):
    lam_field, xb, nb = solve(te, te, G_MAIN, bohm=True, mobility=mobility)
    change = abs(lam_field / previous - 1) if previous else 1.0
    previous = lam_field
    middle = (xb[1:] + xb[:-1]) / 2
    log_slope = np.diff(nb) / np.diff(xb) / ((nb[1:] + nb[:-1]) / 2)
    field = -(te(middle) * log_slope + (1 - G_MAIN) * te_slope(middle))
    field_td = np.abs(field) / GAS_N * 1e17
    mobility = MU / np.sqrt(1 + field_td / FIELD_SCALE_TD)
assert change < 1e-7
HOT_GAS_K = 400.0
lam_hot_gas = solve(te, te, G_MAIN, gas_n=GAS_N * GAS_K / HOT_GAS_K)[0]
te_peak = te(peak)
sigma_meta = SIGMA_ION * (E_ION / E_META)**2
k_meta = maxwell_rate(lambda e: sigma_meta * (E_META / e) * (1 - E_META / e),
                      E_META, te_peak)
meta_fraction = rate_coefficient(te_peak) / k_meta
SIGMA_FAST, SIGMA_INELASTIC = 1.5e-15, 5e-17
fast_length = 1 / (GAS_N * np.sqrt(3 * SIGMA_FAST * SIGMA_INELASTIC))
PLASMA_N = 1e10
debye = 100 * np.sqrt(const.epsilon_0 * te_peak / (const.e * PLASMA_N * 1e6))

print(f"gap {GAP:.1f} cm; pressure {PRESSURE_TORR:.1f} Torr; gas {GAS_K:.0f} K")
print(f"Te = {TE_BASE} + {TE_EXTRA} exp(-x/{TE_DECAY} cm) eV; g = {G_MAIN}")
print(f"gas density {GAS_N:.3e} cm^-3; ion temperature {ION_T:.4f} eV")
print(f"mobility*N {MOBILITY_TIMES_N:.1e} 1/(cm V s); mobility {MU:.1f} cm2/Vs")
print(f"ionization: sigma0 {SIGMA_ION:.1e} cm2, threshold {E_ION} eV")
print(f"uniform slab Te {T_FLAT} eV: D {d_flat:.1f} cm2/s, nu {nu_flat:.1f} 1/s")
print(f"slab multiplier: formula {slab_exact:.7f}, iteration {slab_num:.7f}")
print(f"slab grid formula {slab_grid:.7f}; sine error {slab_profile_error:.1e}")
for c, value in grid_lam.items():
    print(f"varying Te, {c} cells: multiplier {value:.7f}")
print(f"ratio of successive grid differences {difference_ratio:.3f}")
print(f"extrapolated multiplier {lam_best:.7f}; shooting {lam_shot:.7f}")
print(f"largest profile difference from shooting {profile_mismatch:.1e}")
for i in range(4):
    r, lo, hi = history[i]
    print(f"iteration {i+1}: Rayleigh {r:.6f}, bounds {lo:.5f} to {hi:.5f}")
print(f"iterations to relative bound width 1e-9: {len(history)}")
print(f"lowest/second eigenvalue {mode_ratio:.4f}; square {mode_ratio**2:.4f}")
print(f"observed error factors: vector {vector_factor:.4f}, "
      f"value {value_factor:.4f}")
for position in np.arange(0.5, GAP, 0.5):
    print(f"x {position:.1f} cm: Te {te(position):.4f} eV, "
          f"n/nmax {np.interp(position, x, n):.4f}")
print(f"density peak at {peak:.3f} cm; Te there {te_peak:.3f} eV")
print(f"fraction of ions reaching hot-side wall {hot_fraction:.4f}")
print(f"profile-averaged ionization frequency {nu_effective:.1f} 1/s")
print(f"wall-loss frequency of critical profile {lam*nu_effective:.1f} 1/s")
print(f"growth rate at multiplier 1: {growth:.1f} 1/s")
print(f"critical scale of Te profile {scale_critical:.5f}")
print(f"gap-mean Te {te_mean:.4f} eV; critical {te_mean*scale_critical:.4f} eV")
print(f"uniform-slab multiplier at gap-mean Te {lam_mean:.4f}")
for g, (value, place) in g_results.items():
    print(f"g {g:.1f}: multiplier {value:.5f}, peak {place:.3f} cm")
print(f"peak, only ionization varying {peak_source_only:.3f} cm")
print(f"peak, only transport varying {peak_transport_only:.3f} cm")
print(f"multiplier with Bohm-speed walls {lam_bohm:.4f}")
print(f"also mobility falling with field ({FIELD_SCALE_TD:.0f} Td scale) "
      f"{lam_field:.4f}")
print(f"largest cell-face field on this grid, unresolved at walls {field_td.max():.0f} Td")
print(f"multiplier with gas at {HOT_GAS_K:.0f} K, same pressure {lam_hot_gas:.4f}")
print(f"critical Te scale if ionization is halved {scale_half_rate:.5f}")
print(f"metastable fraction for equal stepwise rate {meta_fraction:.1e}")
print(f"relaxation length just above ionization threshold {fast_length:.3f} cm (rough)")
print(f"Debye length at {PLASMA_N:.0e} cm^-3: {debye:.4f} cm")
print("every check passed")
```

Output:

```
gap 4.0 cm; pressure 0.5 Torr; gas 300 K
Te = 1.2 + 0.5 exp(-x/1.0 cm) eV; g = 1.5
gas density 1.609e+16 cm^-3; ion temperature 0.0259 eV
mobility*N 4.0e+19 1/(cm V s); mobility 2485.4 cm2/Vs
ionization: sigma0 2.0e-16 cm2, threshold 15.76 eV
uniform slab Te 1.4 eV: D 3543.8 cm2/s, nu 3876.6 1/s
slab multiplier: formula 0.5638917, iteration 0.5638888
slab grid formula 0.5638888; sine error 3.9e-11
varying Te, 100 cells: multiplier 1.1188828
varying Te, 200 cells: multiplier 1.1190613
varying Te, 400 cells: multiplier 1.1191061
varying Te, 800 cells: multiplier 1.1191173
ratio of successive grid differences 3.989
extrapolated multiplier 1.1191210; shooting 1.1191210
largest profile difference from shooting 1.6e-05
iteration 1: Rayleigh 1.148424, bounds 0.86519 to 173.04537
iteration 2: Rayleigh 1.119866, bounds 1.06904 to 1.51938
iteration 3: Rayleigh 1.119146, bounds 1.10856 to 1.16167
iteration 4: Rayleigh 1.119109, bounds 1.11592 to 1.12715
iterations to relative bound width 1e-9: 18
lowest/second eigenvalue 0.2994; square 0.0896
observed error factors: vector 0.2995, value 0.0895
x 0.5 cm: Te 1.5033 eV, n/nmax 0.6398
x 1.0 cm: Te 1.3839 eV, n/nmax 0.9379
x 1.5 cm: Te 1.3116 eV, n/nmax 0.9984
x 2.0 cm: Te 1.2677 eV, n/nmax 0.9189
x 2.5 cm: Te 1.2410 eV, n/nmax 0.7523
x 3.0 cm: Te 1.2249 eV, n/nmax 0.5298
x 3.5 cm: Te 1.2151 eV, n/nmax 0.2731
density peak at 1.425 cm; Te there 1.320 eV
fraction of ions reaching hot-side wall 0.7927
profile-averaged ionization frequency 2841.7 1/s
wall-loss frequency of critical profile 3180.2 1/s
growth rate at multiplier 1: -282.8 1/s
critical scale of Te profile 1.01032
gap-mean Te 1.3227 eV; critical 1.3364 eV
uniform-slab multiplier at gap-mean Te 1.0681
g 0.0: multiplier 1.03189, peak 1.544 cm
g 1.0: multiplier 1.08828, peak 1.466 cm
g 1.5: multiplier 1.11912, peak 1.425 cm
peak, only ionization varying 1.336 cm
peak, only transport varying 2.091 cm
multiplier with Bohm-speed walls 1.0792
also mobility falling with field (100 Td scale) 0.8975
largest cell-face field on this grid, unresolved at walls 904 Td
multiplier with gas at 400 K, same pressure 1.9895
critical Te scale if ionization is halved 1.07863
metastable fraction for equal stepwise rate 2.0e-05
relaxation length just above ionization threshold 0.131 cm (rough)
Debye length at 1e+10 cm^-3: 0.0085 cm
every check passed
```
